# Quasi-static capacitance from opposite ramps with leakage and unequal rates

## Problem

A metal-gate capacitor on p-type silicon is swept in gate voltage $V$, once upward and once downward, while the gate current is recorded. Current is counted positive when it flows into the gate. The ramp rates are magnitudes: $dV/dt=+r_u$ on the way up and $dV/dt=-r_d$ on the way down.

The oxide is 5.0 nm of SiO₂, the area is $10^{-3}$ cm², the doping is $10^{17}$ cm⁻³ and the temperature is 300 K. An n⁺ ring tied to the substrate supplies electrons to the inversion layer. The oxide capacitance is $C_{ox}A=690.6$ pF, or 0.6906 µF/cm². The nominal rate is $r=0.1000$ V/s. The down ramp has this rate, but the up ramp runs at 0.1010 V/s.

The currents below are calculated from a model of the device, not measured.

| Bias point | $V$ (V) | $I_{up}$ (pA) | $I_{dn}$ (pA) |
|---|---|---|---|
| accumulation | −1.800 | 30.375 | −102.854 |
| flat band | −0.400 | 36.028 | −39.210 |
| midgap | 0.191 | 14.020 | −12.321 |
| inversion | 1.800 | 103.240 | −29.438 |

Assume that the gate charge and the leakage current $I_L(V)$ depend on $V$ alone, and that start-up transients have died out.

1. Find $C(V)$ and $I_L(V)$ from the two currents when both rates are known.
2. An analyst unaware of the mismatch uses the nominal rate for both ramps. What error remains in $C$, and how does it depend on leakage?
3. A second analyst knows both rates, divides each current by its own rate and averages the two capacitances. Is this correct?
4. What does the error of question 2 do to the interface-trap density $D_{it}$ at flat band and at midgap? The semiconductor capacitance is known there: $C_s=0.8013$ and $0.1457$ µF/cm².

## Hints

**Hint 1.** Split the gate current into a part that changes sign with the ramp and a part that does not. At each bias there are two equations and two unknowns.

**Hint 2.** For question 2, put the true currents into the analyst's formula and see what multiplies $I_L$.

**Hint 3.** For question 3, look at what multiplies $I_L$ after each current has been divided by its own rate.

**Hint 4.** The oxide is in series with the parallel pair $C_s$ and $C_{it}=qD_{it}$. Solve for $C_{it}$ before introducing the error, and keep the full fraction until the end.

## Solution

### 1. Capacitance and leakage with known rates

Let $Q_G(V)$ be the gate charge. Because it depends on $V$ alone, the chain rule gives the displacement current as $(dQ_G/dV)(dV/dt)=C\,dV/dt$. The leakage has the same value on both sweeps, so at one and the same $V$

$$I_{up}=r_uC+I_L,\qquad I_{dn}=-r_dC+I_L .$$

Subtraction removes $I_L$:

$$I_{up}-I_{dn}=(r_u+r_d)C\quad\Rightarrow\quad C=\frac{I_{up}-I_{dn}}{r_u+r_d}.\tag{1}$$

To remove $C$ instead, multiply the first equation by $r_d$, the second by $r_u$, and add. The capacitive terms $r_dr_uC$ and $-r_ur_dC$ cancel, leaving

$$I_L=\frac{r_dI_{up}+r_uI_{dn}}{r_u+r_d}.\tag{2}$$

No form of $I_L(V)$ was assumed. The leakage may be strongly nonlinear, provided that it repeats at the same voltage.

In inversion, equation (1) gives

$$C=\frac{103.240+29.438}{0.1010+0.1000}\ \text{pF}=660.1\ \text{pF},$$

since pA divided by V/s is pF. Equation (2) gives

$$I_L=\frac{0.1000(103.240)-0.1010(29.438)}{0.2010}\ \text{pA}=36.57\ \text{pA}.$$

The up ramp alone would have given $I_{up}/r_u=C+I_L/r_u=1022$ pF. That exceeds the oxide capacitance, which is impossible for a series combination of positive capacitances. The other points give 662.8 pF in accumulation, 374.3 pF at flat band and 131.0 pF at midgap.

Equation (1) fails if the leakage changes between sweeps. If the up-sweep leakage exceeds the down-sweep leakage by $\Delta I$, this difference survives the subtraction and adds $\Delta I/(r_u+r_d)$ to $C$. A drift of 1 % in inversion gives $0.3657/0.2010=1.8$ pF, or 0.28 % of $C$.

### 2. The wrong common rate

The first analyst forms $C_{nom}=(I_{up}-I_{dn})/(2r)$. By equation (1) the numerator is $(r_u+r_d)C$. With $r_d=r$ and $r_u=(1+\delta)r$,

$$C_{nom}=\frac{(1+\delta)r+r}{2r}\,C=\left(1+\frac{\delta}{2}\right)C.\tag{3}$$

For $\delta=0.01$ the capacitance is too large by 0.5 % of its true value. The error does not depend on leakage, because the subtraction cancels $I_L$ before any rate is used. In inversion the analyst finds $132.678/0.2000=663.4$ pF, which is 3.3 pF too high.

The statement that the rates differ by one percent does not by itself fix this error. For a general assumed rate $a$, the same substitution gives

$$\frac{C_{nom}}{C}-1=\frac{r_u+r_d}{2a}-1
=\frac12\left[\left(\frac{r_u}{a}-1\right)+\left(\frac{r_d}{a}-1\right)\right].$$

The error is the mean of the two fractional rate errors. If $a$ is the slower rate, the result is $+\delta/2=+0.500$ %. If $a$ is the faster rate, it is

$$\frac{2+\delta}{2(1+\delta)}-1=-\frac{\delta}{2(1+\delta)}=-0.495\ \%.$$

If $a$ is the mean rate, the error is zero despite the mismatch. If both ramps are equally fast but 1 % above $a$, the error is 1 % with no mismatch at all.

The leakage estimate suffers differently. The plain mean of the currents is

$$\frac{I_{up}+I_{dn}}2=I_L+\frac{(r_u-r_d)C}{2}=I_L+\frac{\delta rC}{2}.$$

In inversion the added term is $0.01(0.1000)(660.1)/2=0.33$ pA, so the mean is 36.90 pA instead of 36.57 pA.

The mismatch cannot be found from the two currents at a single bias: for any assumed pair of positive rates, equations (1) and (2) return a $C$ and an $I_L$ that reproduce both currents. Further information is needed. One can time the ramps separately, or use a bias at which the leakage is known to vanish, where $I_{up}/|I_{dn}|=r_u/r_d$.

### 3. Dividing each current by its own rate

The second analyst forms

$$C_{sep}=\frac12\left(\frac{I_{up}}{r_u}-\frac{I_{dn}}{r_d}\right)
=\frac12\left(C+\frac{I_L}{r_u}+C-\frac{I_L}{r_d}\right)
=C+\frac{I_L}{2}\left(\frac1{r_u}-\frac1{r_d}\right).$$

For the present rates the bracket is

$$\frac1r\left(\frac1{1+\delta}-1\right)=-\frac{\delta}{r(1+\delta)},$$

and therefore

$$C_{sep}=C-\frac{\delta I_L}{2r(1+\delta)}.\tag{4}$$

The procedure is correct without leakage or with equal rates, but not in general. Equal leakage currents become unequal apparent capacitances when they are divided by unequal rates, so they no longer cancel.

In inversion the error is $-0.01(36.57)/[2(0.1000)(1.01)]=-1.81$ pF, giving 658.3 pF. In accumulation the leakage has the opposite sign and the result is 1.81 pF too high.

The magnitude of error (4) is smaller than that of error (3), $\delta C/2$, when $|I_L|<r_uC$. This holds at all four tabulated points. For leakage larger than the up-ramp displacement current, dividing separately by the correct rates is worse than using the slower rate for both. Equation (1) avoids both errors.

### 4. The error in trap density

From here on, capacitances are per unit area. The series connection gives

$$\frac1C=\frac1{C_{ox}}+\frac1{C_s+C_{it}}.$$

Solving for the trap capacitance, with $c=C/C_{ox}$,

$$C_{it}=\frac{1}{1/C-1/C_{ox}}-C_s=\frac{C}{1-c}-C_s.\tag{5}$$

Let $C$ be replaced by $(1+e)C$, with $e=\delta/2$, while $C_{ox}$ and $C_s$ are known independently. Then $c$ becomes $(1+e)c$, and

$$\Delta C_{it}=\frac{(1+e)C}{1-(1+e)c}-\frac{C}{1-c}
=C\,\frac{(1+e)(1-c)-1+(1+e)c}{(1-c)[1-(1+e)c]}.$$

In the numerator, $(1+e)(1-c)+(1+e)c=1+e$, and subtracting 1 leaves $e$. Thus

$$\Delta C_{it}=\frac{eC}{(1-c)(1-c-ec)}.\tag{6}$$

At flat band $C=0.3743$ µF/cm² and $c=0.5420$:

$$\Delta C_{it}=\frac{0.005(0.3743)}{(0.4580)(0.4553)}=0.0090\ \text{µF/cm²}.$$

A density of $10^{11}$ cm⁻² eV⁻¹ corresponds to $C_{it}=0.01602$ µF/cm². The error is therefore $5.6\times10^{10}$ cm⁻² eV⁻¹. The value extracted with the correct rates is $1.00\times10^{11}$, and the nominal rate turns it into $1.56\times10^{11}$ cm⁻² eV⁻¹. A capacitance error of 0.5 % has become a trap-density error of 56 %.

At midgap $C=0.1310$ µF/cm² and $c=0.1898$. Equation (6) gives 0.00100 µF/cm², or $6.2\times10^9$ cm⁻² eV⁻¹, which is 6 % of the true density.

The amplification has two causes. To first order in $e$, equation (6) is $eC/(1-c)^2$, and $C/(1-c)=C_s+C_{it}$, so

$$\frac{\Delta C_{it}}{C_{it}}\simeq \frac{e}{1-c}\,\frac{C_s+C_{it}}{C_{it}}.$$

The first factor grows as the oxide dominates the series capacitance. The second grows when a small $C_{it}$ is obtained by subtracting a large $C_s$. At flat band they multiply $e$ by about 2.2 and 51. The same subtraction makes the result sensitive to $C_s$ itself: a 1 % error in the assumed $C_s$ would shift the flat-band density by $5\times10^{10}$ cm⁻² eV⁻¹. Correct ramp rates are therefore not enough if the doping is poorly known, or if the classical formula for $C_s$ is itself inexact, as it is at flat band in a real device (see below). Equation (6) diverges at $c=1/(1+e)$, where the inflated capacitance equals $C_{ox}$. Well before that point, in strong accumulation or inversion, the method no longer resolves a density of this size.

### The model beside a real device

The parameters are round values in the regime of a thin-oxide test capacitor. The trap density is rather high for a well-annealed Si/SiO₂ interface, where roughly $10^{10}$ cm⁻² eV⁻¹ is attainable. For such an interface the same midgap error would be about 60 % of the density.

The leakage is a chosen law, $I_L=(2.0\ \text{pA})\sinh(V/0.50\ \text{V})$. A rough estimate of direct tunnelling through the fresh oxide in inversion is $10^{-19}$ A. The estimate is very sensitive to the assumed barrier and tunnelling mass: an oxide mass of 0.30 instead of 0.42 electron masses raises it by more than three orders of magnitude, and lowering the barrier to 2.9 eV as well brings it to about $10^{-14}$ A. It stays far below a picoampere, so a real current of 37 pA would need another path, such as oxide defects or a leaky fixture. Such leakage can drift. The 1.8 pF error from a 1 % drift is more than half of the 3.3 pF rate error in inversion.

The ring matters as well. With an assumed generation lifetime of 100 µs, thermal generation in the depletion layer supplies about 0.17 pA in the dark, against the 66 pA needed in inversion. Interface traps can generate much more at a surface empty of electrons, but this supply collapses once electrons collect there. Without the ring the capacitor would therefore go into deep depletion on the upward sweep, and $Q_G$ would no longer depend on $V$ alone.

The model uses classical Boltzmann carriers, although the surface electron density in inversion reaches 2.6 times the effective density of states of the band, and the holes in accumulation are similarly dense. Fermi–Dirac statistics alone would lower the capacitance at $V=+1.8$ V by about 1.5 %. At $V=-1.8$ V the reduction depends on the valence-band density of states: 1.4 % for $N_v=3.1\times10^{19}$ cm⁻³, and up to 3 % for the smaller values also in use. A rough triangular-well estimate of the quantum displacement of the electrons adds up to 0.5 nm of equivalent oxide, which could lower the inversion capacitance by up to about 9 %; a self-consistent Schrödinger–Poisson solution with both valley sets and Fermi–Dirac occupation gives about 0.4 nm and 7 %. Both effects change the $C(V)$ to be measured, but not equations (1) to (4). They do affect part 4, which needs $C_s$. Even at flat band the holes are repelled from the oxide wall over 1 to 3 nm, against a Debye length of 13 nm. A rough hard-wall estimate lowers $C_s$ by 7 to 10 % for hole masses of 0.5 to 0.2. Subtracting the classical $C_s$ from real data would then shift the flat-band density by several $10^{11}$ cm⁻² eV⁻¹, far more than the rate error.

## Variation 1: traps that lag behind the ramp

**Question.** The traps relax with a time $\tau=10$ ms. Where does the first-order lag appear?

**Solution.** Let $s$ be the signed ramp rate, $\psi$ the surface potential and $S(\psi)$ minus the semiconductor charge, so that $C_s=dS/d\psi$. Let $N$ be minus the trap charge. For uniform $D_{it}$, with the flat-band voltage $V_{FB}$ defined so that $N=0$ at $\psi=0$ in equilibrium,

$$C_{ox}(V-V_{FB}-\psi)=S(\psi)+N,\qquad \frac{dN}{dt}=\frac{C_{it}\psi-N}{\tau}.$$

In equilibrium $N=C_{it}\psi$. Differentiating the charge balance with respect to $V$ then gives $\psi'=C_{ox}/(C_{ox}+C_s+C_{it})$, where a prime denotes $d/dV$.

On a slow ramp $dN/dt\simeq C_{it}s\psi'$, so $N\simeq C_{it}\psi-\tau C_{it}s\psi'$. Let the lag shift $\psi$ by $\eta$ at fixed $V$. To first order the charge balance requires

$$-C_{ox}\eta=(C_s+C_{it})\eta-\tau C_{it}s\psi'
\quad\Rightarrow\quad
\eta=\frac{\tau C_{it}s\psi'}{C_{ox}+C_s+C_{it}}.$$

The gate charge changes by $-C_{ox}\eta=-sT$, with $T=\tau C_{it}(\psi')^2$. The displacement current per area is the rate $s$ times the voltage derivative of the charge, $sC-s^2T'$. The lag term is even in $s$, like leakage. Inserting $s=r_u$ and $s=-r_d$ in (1) and (2) gives

$$C_{est}=C-\frac{r_u^2-r_d^2}{r_u+r_d}T'=C-(r_u-r_d)T',$$

$$I_{L,est}=I_L-\frac{r_dr_u^2+r_ur_d^2}{r_u+r_d}AT'=I_L-r_ur_dAT'.$$

First-order lag thus passes for leakage and cancels from $C$ at equal rates. The expansion needs $r\tau$ to be small compared with the voltage over which $\psi'$ changes. Here $r\tau=1$ mV, against a thermal voltage of 26 mV.

The predicted false leakage is at most 7.2 fA over the bias points examined, which are 50 mV apart; between them the lag peaks at about 7.8 fA near 0.73 V. The tabulated currents include this lag in full, and the capacitance recovered from such currents with known rates differs from the static one by at most 3.3 parts per million at those points.

## Variation 2: an oxide capacitance with the same scale error

**Question.** Suppose that $C_{ox}$ was obtained with the same wrong rate, so that it too is multiplied by $1+e$. What happens to $D_{it}$ and to the surface potential?

**Solution.** The ratio $c$ is now unchanged, and equation (5) gives

$$\Delta C_{it}=\frac{(1+e)C}{1-c}-\frac{C}{1-c}=\frac{eC}{1-c}=e(C_s+C_{it}).$$

One factor of amplification has gone, but the subtraction of the independently known $C_s$ remains. The extracted density is $1.255\times10^{11}$ cm⁻² eV⁻¹ at flat band and $1.05\times10^{11}$ at midgap, instead of $1.56\times10^{11}$ and $1.06\times10^{11}$.

For the surface potential, differentiate $Q_G=C_{ox}(V-V_{FB}-\psi)$ to obtain $C=C_{ox}(1-\psi')$, or $\psi'=1-C/C_{ox}$. Integration from flat band, where $\psi=0$, gives

$$\psi(V)=\int_{V_{FB}}^{V}\left(1-\frac{C}{C_{ox}}\right)dV_1,$$

with $C$ taken at $V_1$. If both capacitances carry the same factor, $\psi$ is unaffected. If only $C$ carries it, then

$$\Delta\psi=-e\int_{V_{FB}}^{V}\frac{C}{C_{ox}}\,dV_1=-e(V-V_{FB}-\psi).$$

At midgap $V-V_{FB}=0.591$ V and $\psi=0.417$ V, so $\Delta\psi=-0.005(0.174\ \text{V})=-0.87$ mV. The magnitude of this error is $e$ times the change in oxide voltage since flat band.

The numerical output printed below lists the currents, capacitances and leakage estimates at all four bias points, and the trap densities at flat band and midgap.

## Computed values

```
temperature 300 K, thermal voltage 25.85 mV
oxide 5.0 nm, area 1e-03 cm2, V_FB -0.40 V
doping 1e+17 cm^-3, n_i 1e+10 cm^-3, phi_F 0.4167 V
D_it 1.0e+11 cm^-2 eV^-1, trap time 10 ms
C_ox 0.6906 uF/cm2 = 690.63 pF
C_it 0.01602 uF/cm2
rates: up 0.1010 V/s, down 0.1000 V/s
leakage law: I0 2.0 pA, V0 0.50 V
accumulation: V -1.8000 V, true C 662.833 pF
  I_up 30.3753, I_dn -102.8543, I_L -36.5709 pA
  C known rates 662.833, nominal rate 666.148 pF
  C separately scaled 664.644, up ramp alone 300.745 pF
  leakage: weighted -36.5709, plain mean -36.2395 pA
flat band: V -0.4000 V, true C 374.318 pF
  I_up 36.0278, I_dn -39.2102, I_L -1.7762 pA
  C known rates 374.318, nominal rate 376.190 pF
  C separately scaled 374.406, up ramp alone 356.711 pF
  leakage: weighted -1.7783, plain mean -1.5912 pA
midgap: V 0.1913 V, true C 131.049 pF
  I_up 14.0195, I_dn -12.3213, I_L 0.7839 pA
  C known rates 131.049, nominal rate 131.704 pF
  C separately scaled 131.010, up ramp alone 138.806 pF
  leakage: weighted 0.7835, plain mean 0.8491 pA
inversion: V 1.8000 V, true C 660.092 pF
  I_up 103.2402, I_dn -29.4383, I_L 36.5709 pA
  C known rates 660.092, nominal rate 663.392 pF
  C separately scaled 658.282, up ramp alone 1022.180 pF
  leakage: weighted 36.5709, plain mean 36.9010 pA
C error, slower rate used +0.500 %
C error, faster rate used -0.495 %
largest C error, known rates 3.3 ppm
flat band: C/C_ox 0.5420, C_s 0.8013 uF/cm2
  D_it known rates 9.999e+10, nominal 1.560e+11 cm^-2 eV^-1
  D_it nominal, C_ox scaled alike 1.255e+11 cm^-2 eV^-1
midgap: C/C_ox 0.1898, C_s 0.1457 uF/cm2
  D_it known rates 1.000e+11, nominal 1.062e+11 cm^-2 eV^-1
  D_it nominal, C_ox scaled alike 1.050e+11 cm^-2 eV^-1
surface potential error at midgap -0.873 mV
largest false leakage from lag 7.21 fA
1 % leakage drift, inversion: C error 1.819 pF
dark generation 0.1663 pA (lifetime 100 us)
displacement current in inversion 66.01 pA
oxide field in inversion 2.39 MV/cm
fresh-oxide direct tunnelling, rough 1e-19 A
surface electrons / band density 2.58
quantum centroid 1.49 nm, added oxide at most 0.50 nm
```
